# Eliminating one zero-current Büttiker probe from a two-contact coherent channel

## A uniform wire with one absorber

Take a one-mode wire in which an electron of mass $m$ moves with wavevector $k$ and velocity $v=\hbar k/m$. On a mesh of step $a$, phase-breaking scattering is modelled by a probe attached to one site, which gives that site the energy $-i\Gamma_P/2$. For $ka\ll1$ this is the absorbing potential $-i(\Gamma_P a/2)\,\delta(x)$.

A wave from the source is $e^{ikx}+\rho e^{-ikx}$ on the left and $\vartheta e^{ikx}$ on the right. Continuity gives $1+\rho=\vartheta$. Integrating the Schrödinger equation across $x=0$ gives the jump of the derivative,

$$ik\vartheta-ik(1-\rho)=\frac{2m}{\hbar^2}\left(-\frac{i\Gamma_P a}{2}\right)\vartheta .$$

Inserting $\rho=\vartheta-1$ and dividing by $2ik$ gives $\vartheta-1=-s\vartheta$, so

$$\vartheta=\frac{1}{1+s},\qquad \rho=-\frac{s}{1+s},\qquad s=\frac{\Gamma_P a}{2\hbar v}.$$

A fraction $1/(1+s)^2$ is transmitted directly. The absorbed fraction is

$$1-\frac{1+s^2}{(1+s)^2}=\frac{2s}{(1+s)^2}.$$

A probe that carries no net current must return what it absorbs. By mirror symmetry half goes to each side, so the drain receives in total

$$T_{\rm eff}=\frac{1}{(1+s)^2}+\frac{s}{(1+s)^2}=\frac{1}{1+s}.$$

To let the probe stand for scattering at rate $1/\tau$ over a length $L$, match the integrated absorbing potential. A uniform potential $-i\hbar/(2\tau)$ makes the density decay at rate $1/\tau$, so $\Gamma_P a=\hbar L/\tau$ and $s=L/(2v\tau)$. Then

$$T_{\rm eff}=\frac{\lambda}{\lambda+L},\qquad \lambda=2v\tau .$$

For probes spread along the wire, or other point-like scatterers, half of the events reverse the motion, so $\lambda$ is the mean path between reversals. Forward-peaked scattering does not obey this rule: for polar optical phonons in the InP wire below, with unscreened bulk phonons and the lowest subband only, the reversing share is about 0.2 in the thermal average (0.12 for absorption and 0.30 for emission at the Fermi level) and tends to 1/2 only at the subband edge and at the emission threshold, where one of the two wavevectors vanishes; 1 meV above either point it is already down to about 0.4. The single probe gives the same formula by a partly different route: of the total reflection $s/(1+s)$, the share $s/(1+s)$ is direct coherent reflection $\rho^2$, which dominates at large $s$. With the parameters of the InP example below and $L=100$ nm, probes on every site give 0.298 against $\lambda/(\lambda+L)=0.299$. Short wires are ballistic, and long ones have $T_{\rm eff}\approx\lambda/L$, provided the scattering breaks phase. Coherent point scatterers with the same $\lambda$ localize the electron in a one-mode wire: the typical transmission falls roughly as $e^{-L/\lambda}$, and at $L=300$ nm the mean is about 0.03 for many weak scatterers, and 0.04 to 0.05 for 60 to 15 stronger ones, against $\lambda/(\lambda+L)=0.124$. For spread probes this value of $\lambda$ needs $E\gg\hbar/\tau$; with the same parameters the effective length is within 1% of $2v\tau$ at 0.05 eV but about 8% shorter at 0.005 eV.

The absorbed fraction has derivative $2(1-s)/(1+s)^3$ with respect to $s$ and therefore peaks at $s=1$, with value $1/2$. A very strong local probe ($s\gg1$) mainly reflects: $\rho\to-1$ as $s\to\infty$.

## Assumptions and the sum rule

The general channel has a Hermitian one-electron Hamiltonian $H$ and three terminals: source S, drain D and probe P. Each may have several modes. Terminal $i$ adds a self-energy $\Sigma_i$ with width matrix $\Gamma_i=i(\Sigma_i-\Sigma_i^\dagger)$. With $G=(E-H-\sum_i\Sigma_i)^{-1}$, the transmission from $j$ to $i$, summed over modes, is

$$T_{ij}=\mathrm{Tr}\,[\Gamma_iG\Gamma_jG^\dagger].$$

All transmissions, including $T_{SD}$, are taken with the probe attached. Each terminal has one occupation $f_i(E)$, common to its modes. Interactions enter through a given mean potential and through the probe.

**Lemma 1.** For each terminal, $\sum_{j\ne i}T_{ij}=\sum_{j\ne i}T_{ji}$.

*Proof.* Let $\Gamma=\sum_i\Gamma_i$. From the definition of $G$,

$$(G^\dagger)^{-1}-G^{-1}=\sum_i(\Sigma_i-\Sigma_i^\dagger)=-i\Gamma .$$

Multiplying by $G$ on the left and $G^\dagger$ on the right gives $G-G^\dagger=-iG\Gamma G^\dagger$. Multiplying by $G^\dagger$ on the left and $G$ on the right gives $G-G^\dagger=-iG^\dagger\Gamma G$. Hence

$$A\equiv i(G-G^\dagger)=G\Gamma G^\dagger=G^\dagger\Gamma G .$$

The first form gives $\mathrm{Tr}[\Gamma_iA]=\sum_jT_{ij}$. The second, after cyclic permutation under the trace, gives $\sum_jT_{ji}$. Removing the common term $j=i$ proves the lemma. ∎

Electrons leave terminal $i$ for $j$ in proportion to $T_{ji}f_i$ and arrive from $j$ in proportion to $T_{ij}f_j$. With flow from a terminal into the channel counted positive, Lemma 1 gives the spectral current

$$i_i=\sum_{j\ne i}(T_{ji}f_i-T_{ij}f_j)=\sum_{j\ne i}T_{ij}(f_i-f_j).$$

The magnitude of the charge current follows from $I_i=(2e/h)\int i_i\,dE$, where $e>0$ and the factor 2 counts spin. Summing the first form over $i$ gives $\sum_i i_i=0$.

## The elimination theorem

**Theorem.** Let $N_P=T_{PS}+T_{PD}>0$. If $i_P(E)=0$ at each energy, then $i_S=-i_D=T_{\rm eff}(f_S-f_D)$ with

$$T_{\rm eff}=T_{SD}+\frac{T_{SP}T_{PD}}{T_{PS}+T_{PD}} .$$

With time-reversal symmetry, $T_{PS}=T_{SP}$, and the second term is the product of the two probe transmissions divided by their sum.

*Proof.* The probe condition is

$$T_{PS}(f_P-f_S)+T_{PD}(f_P-f_D)=0,$$

and therefore

$$f_P=\frac{T_{PS}f_S+T_{PD}f_D}{N_P}.$$

The weights are non-negative and sum to one, so $f_P$ lies between $f_S$ and $f_D$. Subtracting it from $f_S$ gives

$$f_S-f_P=\frac{(T_{PS}+T_{PD})f_S-T_{PS}f_S-T_{PD}f_D}{N_P}=\frac{T_{PD}}{N_P}(f_S-f_D).$$

Insertion into $i_S=T_{SD}(f_S-f_D)+T_{SP}(f_S-f_P)$ yields the formula. Since the three currents sum to zero and $i_P=0$, $i_D=-i_S$. ∎

If $N_P=0$, the probe exchanges no electrons with the contacts at that energy and $T_{\rm eff}=T_{SD}$. It need not be detached: it may sit at an antiresonance, or have a purely real self-energy that still alters $T_{SD}$.

**Remark: two paths.** Under time reversal the sequential term $T_{\rm seq}$ obeys

$$\frac1{T_{\rm seq}}=\frac1{T_{SP}}+\frac1{T_{PD}} .$$

It acts as two resistors in series, in parallel with the direct path. If one probe transmission is much smaller than the other, $T_{\rm seq}$ tends to the smaller one. If both equal $T$, it is $T/2$.

**Remark: bias and magnetic field.** The proof does not assume that $f_S$ and $f_D$ are close. At finite bias the formula holds with transmissions computed in the potential under that bias. A magnetic field can make $T_{SP}\ne T_{PS}$, and then the index order in the theorem must be kept.

**Corollary: several probes.** Let any number of terminals remain besides P, and let $N_P=\sum_kT_{Pk}>0$, where $k$ runs over the remaining terminals only ($k\ne P$). The condition $i_P=0$ gives $f_P=\sum_kT_{Pk}f_k/N_P$, so

$$f_i-f_P=\frac1{N_P}\sum_kT_{Pk}(f_i-f_k).$$

Thus eliminating P replaces each remaining transmission by

$$T'_{ij}=T_{ij}+\frac{T_{iP}T_{Pj}}{N_P}.$$

The sum rule survives. The row sum of $T'$ without its diagonal is $\sum_{j\ne i}T_{ij}-T_{iP}T_{Pi}/N_P$, where the first sum includes P. The column sum is $\sum_{j\ne i}T_{ji}$ minus the same product, because $\sum_jT_{jP}=N_P$. Lemma 1 makes them equal. Elastic probes can therefore be eliminated one after another, as long as each has a nonzero denominator when its turn comes.

## The same result without an absorbing probe

**Proposition 1.** Let P be a single-mode probe on one site $|P\rangle$, with self-energy $-i\Gamma_P/2$ and $N_P>0$. Remove it, and shift that site's energy by $U=(\Gamma_P/2)\tan\theta$. The coherent source-drain transmission, averaged uniformly over $-\pi/2<\theta<\pi/2$, equals $T_{\rm eff}$.

*Proof.* Removing the probe and adding $U$ changes the inverse Green function to $G^{-1}-\kappa|P\rangle\langle P|$, with $\kappa=U+i\Gamma_P/2$. The Dyson equation gives

$$G_U=G+c\,G|P\rangle\langle P|G,\qquad c=\frac{\kappa}{1-\kappa G_{PP}} .$$

Set $w=e^{-2i\theta}$. Then

$$\kappa=\frac{\Gamma_P}{2}\,\frac{\sin\theta+i\cos\theta}{\cos\theta}=\frac{i\Gamma_Pe^{-i\theta}}{e^{i\theta}+e^{-i\theta}}=\frac{i\Gamma_Pw}{1+w},$$

and so

$$c=\frac{i\Gamma_Pw}{1-w\sigma},\qquad \sigma=-1+i\Gamma_PG_{PP}.$$

Expanding the square gives

$$|\sigma|^2=1-\Gamma_P\,i(G_{PP}-G_{PP}^*)+\Gamma_P^2|G_{PP}|^2 .$$

The middle term is $-\Gamma_PA_{PP}=-(T_{PP}+T_{PS}+T_{PD})$, and the last is $T_{PP}$. Hence $1-|\sigma|^2=N_P>0$, and $c=i\Gamma_P\sum_{n\ge0}\sigma^nw^{n+1}$ converges.

Every power in this series averages to zero, so the terms linear in $c$ or $c^*$ vanish from the mean transmission. In $|c|^2$ only equal powers survive:

$$\overline{|c|^2}=\Gamma_P^2\sum_{n\ge0}|\sigma|^{2n}=\frac{\Gamma_P^2}{N_P}.$$

This coefficient multiplies

$$\mathrm{Tr}[\Gamma_SG|P\rangle\langle P|G\Gamma_DG^\dagger|P\rangle\langle P|G^\dagger]=\frac{T_{SP}T_{PD}}{\Gamma_P^2}.$$

Adding the direct term gives $T_{\rm eff}$. ∎

The powers of $w$ count successive returns through the probe site. Averaging removes interference between different numbers of returns but keeps their probabilities. Since each averaged transmission belongs to a coherent two-contact channel, $T_{\rm eff}\le1$ when the contacts have one mode.

## When only the integrated probe current vanishes

An inelastic probe may absorb an electron at one energy and emit it at another. Keep the probe at the lattice temperature, with a Fermi function of chemical potential $\mu_P$. For small bias,

$$f_i\simeq f+\left(-\frac{\partial f}{\partial E}\right)(\mu_i-\mu),\qquad \langle X\rangle=\int\left(-\frac{\partial f}{\partial E}\right)X(E)\,dE .$$

Since the currents are already linear in differences of $f_i$, equilibrium transmissions suffice at this order.

**Proposition 2.** With zero integrated probe current, the linear conductance in units of $2e^2/h$ is

$$g_{\rm in}=\langle T_{SD}\rangle+\frac{\langle T_{SP}\rangle\langle T_{PD}\rangle}{\langle T_{PS}\rangle+\langle T_{PD}\rangle}.$$

*Proof.* The probe condition is now

$$\langle T_{PS}\rangle(\mu_P-\mu_S)+\langle T_{PD}\rangle(\mu_P-\mu_D)=0 .$$

The algebra of the theorem applies, with $f_i$ replaced by $\mu_i$ and transmissions by averages. ∎

For the elastic probe, $g_{\rm el}=\langle T_{\rm eff}\rangle$. To compare the two under time-reversal symmetry, let $q=T_{SP}+T_{PD}$ and $r=T_{SP}/q$, so that $T_{\rm seq}=q\,r(1-r)$. Let an overbar denote the thermal average with the additional weight $q$, so that $\bar r=\langle qr\rangle/\langle q\rangle$. Then

$$g_{\rm in}-g_{\rm el}=\langle q\rangle\left[\bar r(1-\bar r)-(\bar r-\overline{r^2})\right]=\langle q\rangle\,(\overline{r^2}-\bar r^2)\ge0 .$$

The bracket is the variance of $r$. The two probes agree if $r$ is constant over the weighted thermal window. Otherwise energy exchange lets electrons enter and leave at energies where each step is easier. Outside linear response, $\mu_P$ must be found from the full integral, and Proposition 2 no longer applies in general.

## An InP wire with one grain-boundary barrier

Consider a one-mode wire patterned from an InP film, 20 nm long and 10 nm × 10 nm in section. The electron mass is $0.08\,m_e$, the mobility $\mu_e$ is 1000 cm²/Vs and the temperature is 300 K. The Fermi level lies 0.05 eV above the subband edge. A grain boundary near the source is represented by a barrier 0.04 eV high and 4 nm wide, from 3 to 7 nm from the source end. The probe lies behind it, 10.25 nm from the source end.

The mobility gives the transport time $\tau=\mu_em/e=45.5$ fs and $\hbar/\tau=0.01447$ eV. Using it for the probe assumes that all scattering is isotropic, breaks phase and has an energy-independent $\tau$. At the same one-mode mobility, that is at fixed $\langle v\tau\rangle$, $\tau\propto E^{1/2}$ would lower the conductance found below by about 4%, and $\tau\propto E^{3/2}$ by about 14%. This is a modelling choice. The wire holds only about four electrons, and so about four donors if it is neutral, ungated and free of surface depletion; these donors support only about 0.02 V of band bending across the section. Their scattering is coherent, and one unscreened donor on the axis lowers the mode energy by about 0.07 eV at its position if the dielectric is uniform, more than the barrier height. A surrounding of lower permittivity adds a slowly varying part; the depth relative to a point 10 nm away stays near 0.06 to 0.08 eV. If the probe is replaced by four coherent point scatterers of random sign and position that give the same mobility, the conductance averages about 0.47 in units of $2e^2/h$ but ranges from 0.31 to 0.64 (10th to 90th percentile) between samples. If all four attract, as donors do, the mean at the same Fermi level is about 0.54 and the range 0.37 to 0.70. A film mobility may also already include grain-boundary barriers. On a 0.5 nm mesh the single probe has

$$\Gamma_P=0.01447\times\frac{20}{0.5}\approx0.579\ {\rm eV}.$$

At the Fermi level $v=4.689\times10^5$ m/s, hence

$$s=\frac{20\times10^{-9}}{2(4.689\times10^5)(45.49\times10^{-15})}\approx0.469 .$$

Without the barrier, $1/(1+s)=0.681$; the mesh calculation gives 0.680.

With the barrier but no probe, the transmission is 0.805. Attaching the probe gives $T_{SD}=0.3365$, $T_{SP}=0.3166$ and $T_{PD}=0.5763$. Therefore

$$T_{\rm seq}=\frac{0.3166\times0.5763}{0.3166+0.5763}\approx0.204,\qquad T_{\rm eff}\approx0.3365+0.2044=0.541 .$$

The direct value with the probe is far below 0.805, so adding $T_{\rm seq}$ to the probe-free transmission would count electrons twice. The probe occupation lies a fraction $0.3166/0.8929=0.355$ of the way from $f_D$ to $f_S$, since at this position the probe couples more strongly to the drain. The ratio is set by the standing wave behind the barrier and changes with position: at 13 nm the fraction is about 0.72.

As a test of Proposition 1, probe-free transmissions of this wire were computed by wavefunction recursion for 2000 values of $\theta$. Their mean agreed with $T_{\rm eff}$ within $10^{-8}$ at 0.02, 0.05 and 0.12 eV.

Thermal averaging gives $g_{\rm el}=0.468$, so the conductance is $77.48\times0.468\approx36.3$ µS, or a resistance of 27.6 kΩ. This two-terminal value includes the quantum contact resistance: a ballistic wire at this Fermi level has $g=0.874$, or 14.8 kΩ, more than half of the total. For the inelastic probe,

$$g_{\rm in}=0.3217+\frac{0.2637\times0.4468}{0.2637+0.4468}\approx0.4875,$$

which corresponds to 37.8 µS. A direct search for $\mu_P$ also gives 0.4875. The variance of $r$ is 0.0275, and $0.7105\times0.0275\approx0.0195$ accounts for the difference from $g_{\rm el}$. These values belong to the 0.5 nm mesh. In the continuum limit they shift in the third digit: the probe-free transmission is 0.8065, $T_{SD}=0.338$, $T_{\rm eff}=0.542$, $g_{\rm el}=0.469$, $g_{\rm in}=0.488$ and 27.5 kΩ.

**Comparison with real InP.** The mass and mobility are rough values. Good bulk crystals have mobilities of several thousand cm²/Vs, and a practical film transistor is usually much wider than this one-mode wire. The changes below are relative to the elastic-probe conductance.

- A barrier higher by 0.01 eV lowers it by 9.8%. The uncertain mobility matters more: halving it lowers the conductance by about 22%, and doubling it raises the conductance by about 17%.
- The inelastic probe raises it by 4.2% at this position. For positions between 1.5 and 18 nm the gain lies between 0 and about 5%, and for probes spread over the wire it is about 1.9%. The optical phonon energy is roughly $1.7\,kT$, so such phonons are thermally excited and inelastic scattering is not a small part of the total: with unscreened bulk phonons and the lowest subband only, the thermally averaged polar-phonon rate is roughly 0.4 (with Pauli blocking) to 0.7 (without) of $1/\tau$, mostly in forward events.
- Spreading the same summed probe width over 40 sites raises it by 2.1%. This figure depends on the reference position: moving the single probe between 1.5 and 18 nm changes the conductance by about −7% to +6%.
- A nonparabolic mass, larger by a factor 1.18 at fixed $\tau$ and Fermi level, lowers it by 3.0%.
- Heating to 350 K at fixed $\tau$ and Fermi level lowers it by 1.8%.
- The neglected second subbands have a ballistic weight of 6.6% of the first with parabolic confinement levels. The nonparabolicity used above lowers their spacing from 0.141 to about 0.119 eV and raises this weight to about 15%; through the same barrier and probe strength they would add roughly 7% to the conductance. The one-mode description is therefore only approximate.

At 10 mV the linear current is 0.363 µA. With a linear potential drop and the full Fermi functions, the source level held fixed, it is 0.355 µA, about 2% lower. The mean field from the bias, 0.005 MV/cm, is about 1% of a rough breakdown field of 0.5 MV/cm. The built-in field of the barrier is much larger, about 0.2 MV/cm if 0.04 eV rises over 2 nm. Metal-semiconductor contact resistance beyond the quantum contact resistance, and the self-consistent charge, are not included, and their effects have not been sized. The other rough inputs are a band gap of 1.34 eV for the nonparabolicity and an optical phonon energy of 0.043 eV.

## Table of computed values

```
InP mass (rough): 0.08 m_e
mobility (rough): 1000 cm2/Vs
temperature: 300 K
channel length: 20 nm
side of square section: 10 nm
barrier height: 0.04 eV
barrier width: 4 nm
probe position from source end: 10.25 nm
Fermi level above subband edge: 0.05 eV
thermal energy kT: 0.02585 eV
mesh step: 0.5 nm
scattering time tau: 45.49 fs
hbar/tau: 0.01447 eV
probe width Gamma_P on its site: 0.5788 eV
velocity at Fermi level: 4.689e+05 m/s
s = L/(2 v tau): 0.4689
uniform wire 1/(1+s): 0.6808
uniform wire T_eff on mesh: 0.6801
with barrier, no probe: T: 0.8052
with barrier and probe: T_SD: 0.3365
T_SP: 0.3166
T_PD: 0.5763
sequential term: 0.2044
T_eff: 0.5409
probe position between f_D=0 and f_S=1: 0.3546
thermal average <T_SD>: 0.3217
thermal average <T_SP>: 0.2637
thermal average <T_PD>: 0.4468
elastic probe <T_eff>: 0.46798
inelastic probe, averaged formula: 0.48754
inelastic probe, solved directly: 0.48754
weighted variance of r: 0.02752
conductance quantum 2e^2/h: 77.48 uS
elastic-probe conductance: 36.26 uS
elastic-probe resistance: 27.58 kOhm
inelastic-probe conductance: 37.77 uS
bias: 10 mV
linear current: 0.3626 uA
current with linear potential drop: 0.3545 uA
conductance change, inelastic probe: +4.18 %
conductance change, 40 distributed probes: +2.09 %
conductance change, mesh three times finer: +0.16 %
nonparabolic mass factor: 1.182
conductance change, nonparabolic mass: -3.00 %
conductance change, barrier higher by 0.01 eV: -9.82 %
conductance change, 350 K at fixed tau and Fermi level: -1.84 %
second subband above first: 0.141 eV
ballistic weight of second subbands / first: 6.578 %
optical phonon energy (rough) / kT: 1.663
mean field: 0.005 MV/cm
mean field / breakdown field (rough): 0.01
```
